# Static permittivity of piezoelectric crystals at fixed strain and at zero stress: verification in Python

```python
# Result under test (atomic units, 4 pi eps0 = 1):
#   eps_free = eps_strain + 4 pi e S e^T,   S = inverse of C
# eps_free: permittivity at zero stress; eps_strain: at fixed strain;
# e: proper piezoelectric tensor (3x6); C: stiffness at fixed field (6x6).
# Voigt order xx, yy, zz, yz, xz, xy with doubled shear strains.
# Field = voltage per reference length; flux = electrode charge (times 4 pi)
# per reference area. A nonlinear model crystal is relaxed at finite field and
# compared with the formula; then an aluminium nitride film is worked out.
import numpy as np
from scipy import constants as sc

PI4 = 4 * np.pi
BOHR = sc.value('Bohr radius') * 1e10              # angstrom
HARTREE = sc.value('Hartree energy in eV')         # eV


def show(label, value, unit='', fmt='.4f'):
    text = ' '.join(format(v, fmt) for v in np.ravel(value))
    print(f'{label}: {text} {unit}'.rstrip())


def close(left, right, tol=2e-5):
    return np.max(np.abs(left - right)) < tol * np.max(np.abs(right))


# ---------- model crystal: inputs in eV and angstrom ----------
lattice_A = 4.4
bond_k_eV = np.array([16.0, 12.0, 10.0, 8.0])      # eV/angstrom^2
second_k_eV = 2.0                                 # both sublattices together
ion_charge = -1.5
eps_electronic = np.array([[4.2, 0.1, 0.0], [0.1, 4.5, 0.2], [0.0, 0.2, 4.8]])
e_clamped_A = np.array([[0.010, -0.005, 0.000, 0.015, 0.005, 0.000],
                        [0.000, 0.010, -0.005, 0.000, 0.020, 0.005],
                        [-0.010, -0.005, 0.020, 0.005, 0.000, 0.015]])

a = lattice_A / BOHR
volume = a**3 / 4
bond_k = bond_k_eV * BOHR**2 / HARTREE
second_k = second_k_eV * BOHR**2 / HARTREE
e_clamped = e_clamped_A * BOHR**2
bonds = a / 4 * np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
seconds = a / 2 * np.array([[0, 1, 1], [0, 1, -1], [1, 0, 1],
                            [1, 0, -1], [1, 1, 0], [1, -1, 0]])
bond_rest = np.sqrt((bonds**2).sum(1))
second_rest = np.sqrt((seconds**2).sum(1))


def strain_matrix(s):
    return np.array([[s[0], s[5] / 2, s[4] / 2],
                     [s[5] / 2, s[1], s[3] / 2],
                     [s[4] / 2, s[3] / 2, s[2]]])


def enthalpy(x):
    """Enthalpy per cell; x = ion shift (3), strain (6), reference field (3)."""
    shift, strain, field = x[:3], x[3:9], x[9:]
    deform = np.eye(3) + strain_matrix(strain)
    v1, v2 = (bonds + shift) @ deform, seconds @ deform
    springs = 0.5 * np.sum(bond_k * (np.sqrt((v1 * v1).sum(1)) - bond_rest)**2)
    springs += 0.5 * second_k * np.sum(
        (np.sqrt((v2 * v2).sum(1)) - second_rest)**2)
    local_field = np.linalg.inv(deform).T @ field
    field_term = (volume * np.linalg.det(deform)
                  * (local_field @ eps_electronic @ local_field) / (2 * PI4))
    dipole = ion_charge * (bonds[0] + shift) + volume * (e_clamped @ strain)
    return springs - field @ dipole - field_term


def gradient(x):
    step = 1e-20                                   # complex step: no cancellation
    return np.array([enthalpy(x + 1j * step * unit).imag / step
                     for unit in np.eye(12)])


def flux(x):
    return -PI4 / volume * gradient(x)[9:]


origin = np.zeros(12)
hessian = np.array([(gradient(1e-4 * unit) - gradient(-1e-4 * unit)) / 2e-4
                    for unit in np.eye(12)])
hessian = (hessian + hessian.T) / 2
gradient_origin = gradient(origin)
assert np.max(np.abs(gradient_origin[:9])) < 1e-13  # no force, no stress


def relax(start, free):
    """Vary the free entries until their gradient has its reference value."""
    x = start.copy()
    for _ in range(80):
        residual = (gradient(x) - gradient_origin)[free]
        if np.max(np.abs(residual)) < 1e-13:
            return x
        x[free] -= np.linalg.solve(hessian[np.ix_(free, free)], residual)
    raise RuntimeError('relaxation did not converge')


ION = [0, 1, 2]
STRAIN = [3, 4, 5, 6, 7, 8]
FIELD = [9, 10, 11]
OUT_OF_PLANE = [5, 6, 7]                           # zz, yz, xz


def cartesian_flux(x):
    deform = np.eye(3) + strain_matrix(x[3:9])
    return deform @ flux(x) / np.linalg.det(deform)


def field_slope(free, response=flux, size=2e-5):
    columns = []
    for j in FIELD:
        start = np.zeros(12)
        start[j] = size
        columns.append((response(relax(start, free))
                        - response(relax(-start, free))) / (2 * size))
    return np.array(columns).T


def strain_experiment(free, size=1e-4):
    """Flux and stress slopes with imposed strain."""
    flux_columns, stress_columns = [], []
    for j in STRAIN:
        start = np.zeros(12)
        start[j] = size
        plus, minus = relax(start, free), relax(-start, free)
        flux_columns.append((flux(plus) - flux(minus)) / (2 * size))
        stress_columns.append((gradient(plus) - gradient(minus))[3:9]
                              / (2 * size * volume))
    return np.array(flux_columns).T, np.array(stress_columns).T


eps_strain = field_slope(ION)
eps_free = field_slope(ION + STRAIN)
eps_film = field_slope(ION + OUT_OF_PLANE)
flux_by_strain, stiffness = strain_experiment(ION)
piezo = flux_by_strain / PI4
compliance = np.linalg.inv(stiffness)
excess_direct = eps_free - eps_strain
excess_formula = PI4 * piezo @ compliance @ piezo.T

# main result, sign and symmetry
assert np.min(np.linalg.eigvalsh(stiffness)) > 0
assert close(excess_direct, excess_formula)
assert close(eps_free, eps_free.T)
excess_eigen = np.linalg.eigvalsh((excess_direct + excess_direct.T) / 2)
assert np.min(excess_eigen) > 0

# film held in plane lies between the two limits
part = [2, 3, 4]
film_formula = PI4 * piezo[:, part] @ np.linalg.inv(
    stiffness[np.ix_(part, part)]) @ piezo[:, part].T
assert close(eps_film - eps_strain, film_formula)
assert np.min(np.linalg.eigvalsh(eps_film - eps_strain)) > -1e-6
assert np.min(np.linalg.eigvalsh(eps_free - eps_film)) > -1e-6

# elimination of the ion shift from clamped-ion second derivatives
force_constants = hessian[:3, :3]
ion_strain = -hessian[:3, 3:9]
born = -hessian[9:, :3]
eps_built = (-PI4 / volume * hessian[9:, 9:]
             + PI4 / volume * born @ np.linalg.solve(force_constants, born.T))
piezo_built = (-hessian[9:, 3:9]
               + born @ np.linalg.solve(force_constants, ion_strain)) / volume
stiffness_built = (hessian[3:9, 3:9] - ion_strain.T
                   @ np.linalg.solve(force_constants, ion_strain)) / volume
assert close(eps_strain, eps_built)
assert close(piezo, piezo_built)
assert close(stiffness, stiffness_built)

# stiffness at fixed flux, measured by letting the field adjust
flux_change, stiffness_open = strain_experiment(ION + FIELD)
assert np.max(np.abs(flux_change)) < 1e-8
assert close(stiffness_open, stiffness
             + PI4 * piezo.T @ np.linalg.solve(eps_strain, piezo))
excess_wrong = PI4 * piezo @ np.linalg.solve(stiffness_open, piezo.T)
assert np.trace(excess_wrong) < 0.99 * np.trace(excess_direct)

# Cartesian flux carries a geometric term from spontaneous polarization
slope_cartesian = field_slope(ION + STRAIN, cartesian_flux)
polarization = flux(origin) / PI4
geometric = np.array([strain_matrix(unit) @ polarization
                      - polarization * np.trace(strain_matrix(unit))
                      for unit in np.eye(6)]).T
cartesian_formula = eps_strain + PI4 * (piezo + geometric) @ compliance @ piezo.T
assert close(slope_cartesian, cartesian_formula)
asymmetry = np.max(np.abs(slope_cartesian - slope_cartesian.T))
assert asymmetry > 1e-3
cartesian_excess = slope_cartesian - eps_strain
cartesian_eigen = np.linalg.eigvalsh((cartesian_excess + cartesian_excess.T) / 2)

print('MODEL CRYSTAL')
show('lattice constant', lattice_A, 'angstrom', '.2f')
show('four bond springs', bond_k_eV, 'eV/angstrom^2', '.1f')
show('second-neighbour spring', second_k_eV, 'eV/angstrom^2', '.1f')
show('moving-ion charge', ion_charge, 'e', '.1f')
show('electronic permittivity xx yy zz xy yz xz',
     eps_electronic[[0, 1, 2, 0, 1, 0], [0, 1, 2, 1, 2, 2]], '', '.1f')
for name, row in zip('xyz', e_clamped_A):
    show(f'clamped-ion e, row {name}', row, 'e/angstrom^2', '.3f')
for name, row in zip('xyz', piezo / BOHR**2):
    show(f'relaxed-ion e, row {name}', row, 'e/angstrom^2', '.4f')
show('stiffness eigenvalues', np.linalg.eigvalsh(stiffness) * HARTREE / BOHR**3,
     'eV/angstrom^3')
show('fixed-strain permittivity xx yy zz', np.diag(eps_strain))
show('in-plane-held permittivity xx yy zz', np.diag(eps_film))
show('stress-free permittivity xx yy zz', np.diag(eps_free))
show('excess eigenvalues, direct', excess_eigen, '', '.5f')
show('excess eigenvalues, formula', np.linalg.eigvalsh(excess_formula), '', '.5f')
show('largest direct-formula difference',
     np.max(np.abs(excess_direct - excess_formula)), '', '.1e')
show('excess trace: correct, with fixed-D compliance',
     [np.trace(excess_direct), np.trace(excess_wrong)])
show('Cartesian-D slope, largest asymmetry', asymmetry)
show('Cartesian-D excess, symmetric-part eigenvalues', cartesian_eigen)

# ---------- aluminium nitride film: rough typical constants ----------
c11, c12, c13, c33, c44 = 400e9, 140e9, 110e9, 390e9, 120e9    # Pa
e31, e33, e15 = -0.6, 1.5, -0.4                                # C/m^2
eps11, eps33 = 9.0, 10.0
thickness, bias = 200e-9, 1e8                                # m, V/m
C = np.diag([c11, c11, c33, c44, c44, (c11 - c12) / 2])
C[0, 1] = C[1, 0] = c12
C[0, 2] = C[2, 0] = C[1, 2] = C[2, 1] = c13
E = np.zeros((3, 6))
E[0, 4] = E[1, 3] = e15
E[2, :3] = e31, e31, e33
assert np.min(np.linalg.eigvalsh(C)) > 0


def excess(e, c, free=range(6)):
    free = list(free)
    return e[:, free] @ np.linalg.solve(c[np.ix_(free, free)],
                                        e[:, free].T) / sc.epsilon_0


free_excess, film_excess = excess(E, C), excess(E, C, part)
film33 = e33**2 / (sc.epsilon_0 * c33)
biaxial = c11 + c12 - 2 * c13**2 / c33
extra33 = 2 * (e31 - e33 * c13 / c33)**2 / (sc.epsilon_0 * biaxial)
assert np.isclose(film_excess[2, 2], film33, rtol=1e-10)
assert np.isclose(free_excess[2, 2], film33 + extra33, rtol=1e-10)
assert np.isclose(free_excess[0, 0], e15**2 / (sc.epsilon_0 * c44), rtol=1e-10)
bohr_m = sc.value('Bohr radius')
e_atomic = E * bohr_m**2 / sc.e
c_atomic = C * bohr_m**3 / sc.value('Hartree energy')
assert np.allclose(PI4 * e_atomic @ np.linalg.solve(c_atomic, e_atomic.T),
                   free_excess, rtol=1e-7, atol=1e-9)

# tilt of the polar axis, by rotation of the full tensors
pairs = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]
index = np.zeros((3, 3), int)
for v, (i, j) in enumerate(pairs):
    index[i, j] = index[j, i] = v
tilt = np.radians(2.0)
R = np.array([[1, 0, 0], [0, np.cos(tilt), -np.sin(tilt)],
              [0, np.sin(tilt), np.cos(tilt)]])
e_full = np.einsum('ai,bj,ck,ijk->abc', R, R, R, E[:, index])
c_full = np.einsum('ai,bj,ck,dl,ijkl->abcd', R, R, R, R,
                   C[index[:, :, None, None], index[None, None, :, :]])
E_tilt = np.array([[e_full[i][p] for p in pairs] for i in range(3)])
C_tilt = np.array([[c_full[p + q] for q in pairs] for p in pairs])
assert np.allclose(excess(E_tilt, C_tilt), R @ free_excess @ R.T, atol=1e-10)
tilt_change = abs(excess(E_tilt, C_tilt, part)[2, 2] / film33 - 1)

d_tensor = E @ np.linalg.inv(C)
film_strain = e33 * bias / c33
print('ALUMINIUM NITRIDE FILM (rough constants)')
show('C11 C12 C13 C33 C44', np.array([c11, c12, c13, c33, c44]) / 1e9, 'GPa', '.0f')
show('e31 e33 e15', np.array([e31, e33, e15]) * 100, 'uC/cm2', '.0f')
show('fixed-strain permittivity 11 33', [eps11, eps33], '', '.1f')
show('thickness', thickness * 1e9, 'nm', '.0f')
show('field', bias / 1e8, 'MV/cm', '.1f')
show('d31 d33 d15', [d_tensor[2, 0] * 1e12, d_tensor[2, 2] * 1e12,
                     d_tensor[0, 4] * 1e12], 'pm/V', '.2f')
show('excess 33: film, free crystal', [film33, free_excess[2, 2]])
show('excess 11, free crystal', free_excess[0, 0])
show('permittivity 33: film, free crystal',
     [eps33 + film33, eps33 + free_excess[2, 2]], '', '.3f')
show('relative excess 33: film, free crystal',
     [100 * film33 / eps33, 100 * free_excess[2, 2] / eps33], '%', '.2f')
show('capacitance density: fixed strain, film',
     np.array([eps33, eps33 + film33]) * sc.epsilon_0 / thickness * 1e5,
     'nF/cm2', '.2f')
show('film normal strain at the field', film_strain, '', '.2e')
show('film thickness change', film_strain * thickness * 1e9, 'nm', '.3f')
show('extra charge, film', sc.epsilon_0 * film33 * bias * 100, 'uC/cm2', '.4f')

# ---------- size of what the model omits (coefficients are rough) ----------
log_slope = 3.0           # size of d ln(permittivity)/d(strain)
anharmonic = 10.0         # size of d ln(stiffness)/d(strain)
residual_stress = 0.5e9   # Pa
softening, warming = 6e-5, 100.0                  # 1/K, K
inverted = 0.02           # area fraction of inverted domains
pyro, heat, temperature = 7e-6, 2.4e6, 300.0      # C/m2K, J/m3K, K
wafer_modulus, wafer = 180e9, 725e-6              # Pa, m
density, resistivity = 3300.0, 1e10               # kg/m3, ohm m
barrier, mass, breakdown = 2.0 * sc.e, 0.3 * sc.m_e, 5e8
omitted = {
    'bias dependence of e33': 2 * (1 + log_slope) * sc.epsilon_0 * eps33 * bias / e33,
    'elastic nonlinearity': anharmonic * film_strain,
    'residual stress 0.5 GPa, rough, through stiffness only': anharmonic * residual_stress / c11,
    'warming by 100 K, through stiffness only': softening * warming,
    'isothermal-adiabatic difference':
        temperature * pyro**2 / (heat * sc.epsilon_0) / film33,
    'inverted domains 2 %, upper bound': 1 - (1 - 2 * inverted)**2,
    'axis tilt 2 degrees': tilt_change,
    'wafer compliance': 4 * biaxial * thickness / (wafer_modulus * wafer)
        * extra33 / film33,
}
print('OMITTED EFFECTS, as a share of the film excess')
for name, share in omitted.items():
    show(name, 100 * share, '%', '.2f')
print('largest of these: ' + max(omitted, key=omitted.get))
speed = np.sqrt((c33 + e33**2 / (sc.epsilon_0 * eps33)) / density)
show('film quarter-wave frequency', speed / (4 * thickness) / 1e9, 'GHz', '.1f')
show('leakage dominates below (1e12 ohm cm)',
     1 / (2 * np.pi * resistivity * sc.epsilon_0 * (eps33 + film33)), 'Hz', '.2f')
log_current = (np.log(sc.e**3 * bias**2 * sc.m_e
                      / (8 * np.pi * sc.h * barrier * mass) / 1e4)
               - 8 * np.pi * np.sqrt(2 * mass * barrier**3)
               / (3 * sc.h * sc.e * bias)) / np.log(10)
show('zero-temperature tunnel current (2 eV, 0.3 m_e), log10 of A/cm2', log_current, '', '.1f')
show('field / rough breakdown field of 5 MV/cm', bias / breakdown, '', '.2f')
print('all tests passed')
```

Output:

```
MODEL CRYSTAL
lattice constant: 4.40 angstrom
four bond springs: 16.0 12.0 10.0 8.0 eV/angstrom^2
second-neighbour spring: 2.0 eV/angstrom^2
moving-ion charge: -1.5 e
electronic permittivity xx yy zz xy yz xz: 4.2 4.5 4.8 0.1 0.2 0.0
clamped-ion e, row x: 0.010 -0.005 0.000 0.015 0.005 0.000 e/angstrom^2
clamped-ion e, row y: 0.000 0.010 -0.005 0.000 0.020 0.005 e/angstrom^2
clamped-ion e, row z: -0.010 -0.005 0.020 0.005 0.000 0.015 e/angstrom^2
relaxed-ion e, row x: 0.0265 0.0115 0.0165 0.0925 0.0050 -0.0000 e/angstrom^2
relaxed-ion e, row y: 0.0096 0.0196 0.0046 -0.0000 0.0975 0.0050 e/angstrom^2
relaxed-ion e, row z: -0.0109 -0.0059 0.0191 0.0050 0.0000 0.0925 e/angstrom^2
stiffness eigenvalues: 0.4545 0.4545 0.4545 0.4545 0.4545 4.2697 eV/angstrom^3
fixed-strain permittivity xx yy zz: 5.4687 5.8090 6.1291
in-plane-held permittivity xx yy zz: 8.9120 9.5940 6.1775
stress-free permittivity xx yy zz: 8.9719 9.6642 9.7495
excess eigenvalues, direct: 3.37374 3.58380 4.02128
excess eigenvalues, formula: 3.37373 3.58380 4.02128
largest direct-formula difference: 4.1e-06
excess trace: correct, with fixed-D compliance: 10.9788 6.7195
Cartesian-D slope, largest asymmetry: 0.3542
Cartesian-D excess, symmetric-part eigenvalues: 1.0974 4.1812 4.5879
ALUMINIUM NITRIDE FILM (rough constants)
C11 C12 C13 C33 C44: 400 140 110 390 120 GPa
e31 e33 e15: -60 150 -40 uC/cm2
fixed-strain permittivity 11 33: 9.0 10.0
thickness: 200 nm
field: 1.0 MV/cm
d31 d33 d15: -2.14 5.05 -3.33 pm/V
excess 33: film, free crystal: 0.6516 1.1463
excess 11, free crystal: 0.1506
permittivity 33: film, free crystal: 10.652 11.146
relative excess 33: film, free crystal: 6.52 11.46 %
capacitance density: fixed strain, film: 44.27 47.16 nF/cm2
film normal strain at the field: 3.85e-04
film thickness change: 0.077 nm
extra charge, film: 0.0577 uC/cm2
OMITTED EFFECTS, as a share of the film excess
bias dependence of e33: 4.72 %
elastic nonlinearity: 0.38 %
residual stress 0.5 GPa, rough, through stiffness only: 1.25 %
warming by 100 K, through stiffness only: 0.60 %
isothermal-adiabatic difference: 0.11 %
inverted domains 2 %, upper bound: 7.84 %
axis tilt 2 degrees: 0.40 %
wafer compliance: 0.22 %
largest of these: inverted domains 2 %, upper bound
film quarter-wave frequency: 14.0 GHz
leakage dominates below (1e12 ohm cm): 0.17 Hz
zero-temperature tunnel current (2 eV, 0.3 m_e), log10 of A/cm2: -39.5
field / rough breakdown field of 5 MV/cm: 0.20
all tests passed
```
